# Nitrogen content and nitride bonding in silicon oxynitride: a numerical check

```python
"""
Result under test: in a stoichiometric silicon oxynitride with nitrogen atomic
fraction c, the share of silicon bonds that end on nitrogen is
    f = 9 c / (2 (2 + c)),   so c = 0.20 gives f = 9/22, about 41 percent.
Valences: Si 4, O 2, N 3, H 1.  All fractions are per atom of the film.
Independent road: a periodic silica network is edited atom by atom, with all
valences kept satisfied, and its atoms and bonds are then simply counted.
Defect symbols: h_n, h_si = hydrogen on nitrogen, on silicon (per atom);
n_o = N-O bonds per atom; si_si = share of silicon valences in Si-Si bonds.
"""
import numpy as np
from math import comb
from scipy.optimize import brentq

VALENCE = {"Si": 4, "O": 2, "N": 3, "H": 1}
CELLS = 8  # cubic cells along each edge of the periodic network


def bond_share(c):
    """Share of silicon bonds going to nitrogen, defect-free film."""
    return 9 * c / (2 * (2 + c))


def defect_share(n, h_n=0.0, h_si=0.0, n_o=0.0, si_si=0.0):
    """Same share when hydrogen, N-O bonds or Si-Si bonds are present."""
    others = 1 - n - h_n - h_si          # silicon plus oxygen
    silicon = (2 * others + 3 * n - h_n + h_si - 2 * n_o) / (6 - 4 * si_si)
    return (3 * n - h_n - n_o) / (4 * silicon)


def silica_bridges():
    """Si on a periodic diamond lattice; each Si-Si link holds one oxygen."""
    edge = 4 * CELLS
    index, first = {}, []
    for x in range(0, edge, 2):
        for y in range(0, edge, 2):
            for z in range(0, edge, 2):
                if (x + y + z) % 4 == 0:
                    first.append((x, y, z))
                    index[(x, y, z)] = len(index)
    bridges = []
    for x, y, z in first:
        for i, j, k in ((1, 1, 1), (1, -1, -1), (-1, 1, -1), (-1, -1, 1)):
            other = ((x + i) % edge, (y + j) % edge, (z + k) % edge)
            index.setdefault(other, len(index))
            bridges.append((index[(x, y, z)], index[other], x))
    return len(index), bridges


def make_network(n_goal, defect=None, level=1.0, segregated=False, seed=1):
    """Edit silica until the nitrogen and defect contents reach their goals."""
    rng = np.random.default_rng(seed)
    n_si, bridges = silica_bridges()
    pool = [bridges[i] for i in rng.permutation(len(bridges))]
    if segregated:
        pool.sort(key=lambda bridge: bridge[2])
    elements, bonds, free_ends = ["Si"] * n_si, [], []

    def add(element, neighbours):
        elements.append(element)
        bonds.extend((len(elements) - 1, k) for k in neighbours)
        return len(elements) - 1

    oxygen, nitrogen, hydrogen, defects = len(pool), 0, 0, 0
    while True:
        total = n_si + oxygen + nitrogen + hydrogen
        n_progress = nitrogen / total / n_goal
        base = 2 * n_si if defect == "SiSi" else total
        d_progress = defects / base / level if defect else 1.0
        if n_progress >= 1 and d_progress >= 1:
            break
        if defect and d_progress < n_progress:
            if defect == "NO":           # oxygen inserted into a Si-N bond later
                oxygen += 1
                defects += 1
                continue
            a, b, _ = pool.pop()
            oxygen -= 1
            if defect == "NH":           # bridging O replaced by bridging N-H
                add("H", [add("N", [a, b])])
                nitrogen += 1
                hydrogen += 1
                defects += 1
            elif defect == "SiH":        # bridging O replaced by two Si-H
                add("H", [a])
                add("H", [b])
                hydrogen += 2
                defects += 2
            else:                        # bridging O removed, Si-Si bond left
                bonds.append((a, b))
                defects += 1
        else:                            # three O replaced by two N
            for _ in range(3):
                a, b, _x = pool.pop()
                free_ends += [a, b]
            oxygen -= 3
            nitrogen += 2

    ends = rng.permutation(np.array(free_ends))
    while True:                          # each N must hold three different Si
        t = ends.reshape(-1, 3)
        bad = np.flatnonzero((t[:, 0] == t[:, 1]) | (t[:, 0] == t[:, 2])
                             | (t[:, 1] == t[:, 2]))
        if len(bad) == 0:
            break
        for row in bad:
            i, j = 3 * row + rng.integers(3), rng.integers(len(ends))
            ends[i], ends[j] = ends[j], ends[i]
    for number, triple in enumerate(ends.reshape(-1, 3).tolist()):
        if defect == "NO" and number < defects:
            nitrogen_atom = add("N", triple[:2])
            add("O", [nitrogen_atom, triple[2]])
        else:
            add("N", triple)
    for a, b, _ in pool:
        add("O", [a, b])
    return np.array(elements), np.array(bonds)


def measure(network):
    """Count atoms, bonds and silicon neighbourhoods; check every valence."""
    elements, bonds = network
    valence = np.bincount(bonds.ravel(), minlength=len(elements))
    for name, value in VALENCE.items():
        assert np.all(valence[elements == name] == value)
    start = np.concatenate([bonds[:, 0], bonds[:, 1]])
    stop = np.concatenate([bonds[:, 1], bonds[:, 0]])
    e_start, e_stop = elements[start], elements[stop]
    from_si = e_start == "Si"
    n_si = int(np.sum(elements == "Si"))
    to_n = np.bincount(start[from_si & (e_stop == "N")], minlength=n_si)
    size = len(elements)

    def pairs(a, b):
        return np.sum((e_start == a) & (e_stop == b))

    return {
        "N": np.mean(elements == "N"), "Si": n_si / size,
        "O": np.mean(elements == "O"),
        "share": np.mean(e_stop[from_si] == "N"),
        "around": np.bincount(to_n, minlength=5) / n_si,
        "h_n": pairs("H", "N") / size, "h_si": pairs("H", "Si") / size,
        "n_o": pairs("N", "O") / size,
        "si_si": pairs("Si", "Si") / np.sum(from_si)}


# ---- defect-free film: formula against counted networks ----
c = 0.20
f = bond_share(c)
silicon, oxygen = (2 + c) / 6, (4 - 7 * c) / 6
anion_share = c / (c + oxygen)
c_fifth = 4 * 0.20 / (9 - 2 * 0.20)
for goal in (0.02, c_fifth, 0.35, 0.50):
    m = measure(make_network(goal))
    assert abs(m["share"] - bond_share(m["N"])) < 1e-12
    if goal == c_fifth:
        assert abs(m["share"] - 0.20) < 1e-3   # whole atoms only
mixed = measure(make_network(c))
apart = measure(make_network(c, segregated=True))
for m in (mixed, apart):
    assert abs(m["N"] - c) < 3e-4              # whole atoms only
    assert abs(m["Si"] - silicon) < 3e-4 and abs(m["O"] - oxygen) < 3e-4
    assert abs(m["share"] - bond_share(m["N"])) < 1e-12
    assert abs(m["share"] - f) < 1e-3
binomial = np.array([comb(4, k) * f**k * (1 - f)**(4 - k) for k in range(5)])
# sampling error of a share among 4096 silicon atoms is below 0.008
assert np.max(np.abs(mixed["around"] - binomial)) < 0.03
assert apart["around"][0] > 0.45 and apart["around"][4] > 0.30


# ---- formula-unit ledger: (1-x) SiO2 + x Si3N4 ----
def ledger_nitrogen(x):
    return 4 * x / (3 * (1 - x) + 7 * x)


x_mole = brentq(lambda x: ledger_nitrogen(x) - c, 0, 1, xtol=1e-14)
si_in_nitride = 3 * x_mole / ((1 - x_mole) + 3 * x_mole)
assert abs(si_in_nitride - f) < 1e-10

# ---- neglected effects: defect formula against counted networks ----
h, p, q = 0.10, 0.05, 0.10 * c
n_unseen = c * (1 - h)      # 20 at.% quoted among Si, O, N only
cases = [("NH", h, c), ("SiH", h, c), ("NH", h, n_unseen),
         ("SiH", h, n_unseen), ("SiSi", p, c), ("NO", q, c)]
keyword = {"NH": "h_n", "SiH": "h_si", "SiSi": "si_si", "NO": "n_o"}
shares = []
for kind, level, n in cases:
    m = measure(make_network(n, defect=kind, level=level))
    found = {key: m[key] for key in keyword.values()}
    assert abs(m["share"] - defect_share(m["N"], **found)) < 1e-12
    nominal = defect_share(n, **{keyword[kind]: level})
    assert abs(m["share"] - nominal) < 2e-3    # whole atoms only
    shares.append(nominal)


def show(label, value, unit="%"):
    print(f"{label}: {100 * value:.2f} {unit}")


print("DEFECT-FREE FILM")
show("nitrogen content c", c, "at.%")
show("silicon content", silicon, "at.%")
show("oxygen content", oxygen, "at.%")
print(f"silicon bonds per 100 atoms: {400 * silicon:.2f}")
print(f"bonds to nitrogen per 100 atoms: {300 * c:.2f}")
print(f"bonds to oxygen per 100 atoms: {200 * oxygen:.2f}")
show("nitrogen share of O and N atoms", anion_share)
show("share of silicon bonds going to nitrogen f", f)
show("Si3N4 mole fraction x in the ledger", x_mole, "mol%")
show("silicon in nitride units of the ledger", si_in_nitride)
show("nitrogen content that gives f = 20 %", c_fifth, "at.%")
print(f"ratio f/c at c = 0.20: {f / c:.3f}")
print(f"ratio f/c for very little nitrogen: {bond_share(1e-9) / 1e-9:.3f}")
show("nitrogen content of pure Si3N4", 4 / 7, "at.%")
print("COUNTED NETWORKS")
print(f"silicon atoms in each network: {8 * CELLS**3}")
show("random network, nitrogen content", mixed["N"], "at.%")
show("random network, counted bond share", mixed["share"])
show("segregated network, counted bond share", apart["share"])
print("Si with k nitrogen neighbours (%): binomial, random, segregated")
for k in range(5):
    print(f"  k = {k}: {100 * binomial[k]:.1f}, "
          f"{100 * mixed['around'][k]:.1f}, {100 * apart['around'][k]:.1f}")
print("NEGLECTED EFFECTS (rough defect levels)")
show("assumed hydrogen content", h, "at.%")
show("f, hydrogen on nitrogen, hydrogen counted", shares[0])
show("f, hydrogen on silicon, hydrogen counted", shares[1])
show("true nitrogen content if hydrogen is unseen", n_unseen, "at.%")
show("f, hydrogen on nitrogen, hydrogen unseen", shares[2])
show("f, hydrogen on silicon, hydrogen unseen", shares[3])
show("assumed silicon valences in Si-Si bonds", p)
show("f with these Si-Si bonds", shares[4])
show("assumed share of N atoms bonded to one O", q / c)
show("f with these N-O bonds", shares[5])
show("f for 19 at.% nitrogen", bond_share(0.19))
show("f for 21 at.% nitrogen", bond_share(0.21))
print("all tests passed")
```

Output:

```
DEFECT-FREE FILM
nitrogen content c: 20.00 at.%
silicon content: 36.67 at.%
oxygen content: 43.33 at.%
silicon bonds per 100 atoms: 146.67
bonds to nitrogen per 100 atoms: 60.00
bonds to oxygen per 100 atoms: 86.67
nitrogen share of O and N atoms: 31.58 %
share of silicon bonds going to nitrogen f: 40.91 %
Si3N4 mole fraction x in the ledger: 18.75 mol%
silicon in nitride units of the ledger: 40.91 %
nitrogen content that gives f = 20 %: 9.30 at.%
ratio f/c at c = 0.20: 2.045
ratio f/c for very little nitrogen: 2.250
nitrogen content of pure Si3N4: 57.14 at.%
COUNTED NETWORKS
silicon atoms in each network: 4096
random network, nitrogen content: 20.02 at.%
random network, counted bond share: 40.94 %
segregated network, counted bond share: 40.94 %
Si with k nitrogen neighbours (%): binomial, random, segregated
  k = 0: 12.2, 11.7, 53.8
  k = 1: 33.8, 34.5, 2.3
  k = 2: 35.1, 34.9, 5.9
  k = 3: 16.2, 15.9, 2.2
  k = 4: 2.8, 2.9, 35.7
NEGLECTED EFFECTS (rough defect levels)
assumed hydrogen content: 10.00 at.%
f, hydrogen on nitrogen, hydrogen counted: 39.47 %
f, hydrogen on silicon, hydrogen counted: 42.86 %
true nitrogen content if hydrogen is unseen: 18.00 at.%
f, hydrogen on nitrogen, hydrogen unseen: 35.11 %
f, hydrogen on silicon, hydrogen unseen: 38.94 %
assumed silicon valences in Si-Si bonds: 5.00 %
f with these Si-Si bonds: 39.55 %
assumed share of N atoms bonded to one O: 10.00 %
f with these N-O bonds: 40.28 %
f for 19 at.% nitrogen: 39.04 %
f for 21 at.% nitrogen: 42.76 %
all tests passed
```
